# Planar ammonia in Hartree-Fock: a zero-force geometry and its vibrations: test program

```python
"""Planar NH3 at RHF/6-31G* (six Cartesian d functions).
Result under test: the D3h-optimised molecule is a stationary point with exactly
one imaginary vibration, of species A2'' (out-of-plane inversion).
Rydberg atomic units inside: hbar = 1, m_e = 1/2, e^2 = 2; energy Ry, length bohr.
r: N-H distance; h: height of N above the H plane; rho: distance of H from the axis.
omega^2: eigenvalue of the mass-weighted Hessian; k: d2E/dh2 at fixed rho.
Full diagonalisation of the analytic Hessian is compared with symmetry formulas
fed by finite differences of energies and gradients."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy.optimize import brentq, minimize
from pyscf import gto, scf, grad, hessian, mp, ao2mo, lib

lib.num_threads(1)
RY_EV = sc.value('Rydberg constant times hc in eV')
RY_CM = sc.value('Rydberg constant') / 100
BOHR_NM = sc.value('Bohr radius') * 1e9
U_RY = sc.value('atomic mass constant') / sc.m_e / 2
MASS_N_U, MASS_H_U = 14.003074, 1.007825      # input isotope masses, u
m_n, m_h = MASS_N_U * U_RY, MASS_H_U * U_RY
root_mass = np.sqrt(np.repeat([m_n, m_h, m_h, m_h], 3))
theta = 2 * np.pi * np.arange(3) / 3
radial = np.column_stack([np.cos(theta), np.sin(theta), 0 * theta])
tangent = np.column_stack([-np.sin(theta), np.cos(theta), 0 * theta])


def geometry(rho, h=0.0):
    return np.vstack([[0.0, 0.0, h], rho * radial])


def run_scf(xyz, basis='6-31g*', cart=True):
    mol = gto.M(atom=list(zip('NHHH', xyz.tolist())), unit='Bohr',
                basis=basis, cart=cart, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol, mf.conv_tol_grad = 1e-11, 1e-8
    mf.kernel()
    assert mf.converged
    return mf


def energy(xyz):
    return 2 * run_scf(xyz).e_tot


def gradient(mf):
    return 2 * np.asarray(grad.RHF(mf).kernel())


def full_hessian(mf):
    raw = np.asarray(hessian.RHF(mf).kernel())
    return 2 * raw.transpose(0, 2, 1, 3).reshape(12, 12)


def vibrations(xyz, hess):
    """Signed wavenumbers (negative = imaginary), modes, external residual."""
    masses = root_mass[::3] ** 2
    centred = xyz - masses @ xyz / masses.sum()
    rigid = [np.tile(e, 4) for e in np.eye(3)]
    rigid += [np.cross(e, centred).ravel() for e in np.eye(3)]
    rigid = np.array(rigid)
    internal = null_space(rigid * root_mass)
    assert internal.shape == (12, 6)
    weighted = hess / np.outer(root_mass, root_mass)
    w2, vec = np.linalg.eigh(internal.T @ weighted @ internal)
    wn = np.sign(w2) * np.sqrt(abs(w2)) * RY_CM
    return wn, internal @ vec, np.max(abs(hess @ rigid.T))


# ---- planar optimisation and electronic stability
def breathing_slope(r):
    return np.sum(gradient(run_scf(geometry(r)))[1:] * radial)


r0 = brentq(breathing_slope, 1.7, 2.1, xtol=1e-9)
planar = geometry(r0)
mf0 = run_scf(planar)
e0 = 2 * mf0.e_tot
max_force = np.max(abs(gradient(mf0)))
assert max_force < 1e-6
d = 0.03
em2, em1, ep1, ep2 = [energy(geometry(r0 + j * d)) for j in (-2, -1, 1, 2)]
slope_fd = (em2 - 8 * em1 + 8 * ep1 - ep2) / (12 * d)
k_breath = (-em2 + 16 * em1 - 30 * e0 + 16 * ep1 - ep2) / (12 * d**2)
assert abs(slope_fd) < 2e-5                   # fourth-order truncation error

n_ao, n_occ = mf0.mo_coeff.shape[0], 5
eri = ao2mo.kernel(mf0.mol, mf0.mo_coeff, compact=False).reshape([n_ao] * 4)
ovov = eri[:n_occ, n_occ:, :n_occ, n_occ:]
exchange = eri[:n_occ, :n_occ, n_occ:, n_occ:].transpose(0, 2, 1, 3)
exchange = exchange + ovov.transpose(0, 3, 2, 1)
gaps = (mf0.mo_energy[None, n_occ:] - mf0.mo_energy[:n_occ, None]).ravel()
size = gaps.size
triplet = np.diag(gaps) - exchange.reshape(size, size)
singlet = triplet + 4 * ovov.reshape(size, size)
stab_s = 2 * np.linalg.eigvalsh(singlet)[0]
stab_t = 2 * np.linalg.eigvalsh(triplet)[0]
assert stab_s > 0 and stab_t > 0

# ---- full vibrational analysis, then labels from explicit D3h matrices
hess0 = full_hessian(mf0)
wn0, modes0, residual0 = vibrations(planar, hess0)
assert residual0 < 1e-4
classes = ['E', 'C3', 'C2', 'sh', 'S3', 'sv']
table = {"A1'": [1, 1, 1, 1, 1, 1], "A2'": [1, 1, -1, 1, 1, -1],
         "E'": [2, -1, 0, 2, -1, 0], "A1''": [1, 1, 1, -1, -1, -1],
         "A2''": [1, 1, -1, -1, -1, 1], "E''": [2, -1, 0, -2, 1, 0]}
projector = {name: np.zeros((12, 12)) for name in table}
for turn in range(3):
    for mirror in (False, True):
        for flip in (False, True):
            c, s = np.cos(theta[turn]), np.sin(theta[turn])
            op = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])
            op = op @ np.diag([1, -1 if mirror else 1, -1 if flip else 1])
            big = np.zeros((12, 12))
            for j in range(4):
                dist = np.linalg.norm(planar - op @ planar[j], axis=1)
                i = int(np.argmin(dist))
                assert dist[i] < 1e-10
                big[3*i:3*i+3, 3*j:3*j+3] = op
            assert np.max(abs(big @ hess0 - hess0 @ big)) < 1e-4
            if mirror:
                cls = 'C2' if flip else 'sv'
            elif flip:
                cls = 'S3' if turn else 'sh'
            else:
                cls = 'C3' if turn else 'E'
            for name, chi in table.items():
                projector[name] += chi[0] * chi[classes.index(cls)] * big / 12
count_all = {n: int(round(np.trace(p) / table[n][0]))
             for n, p in projector.items()}
count_vib = {n: int(round(np.trace(modes0.T @ p @ modes0) / table[n][0]))
             for n, p in projector.items()}
assert count_all == {"A1'": 1, "A2'": 1, "E'": 3, "A1''": 0, "A2''": 2, "E''": 1}
assert count_vib == {"A1'": 1, "A2'": 0, "E'": 2, "A1''": 0, "A2''": 1, "E''": 0}
labels, purity = [], []
for v in modes0.T:
    weight = {n: v @ p @ v for n, p in projector.items()}
    labels.append(max(weight, key=weight.get))
    purity.append(max(weight.values()))
assert min(purity) > 0.9999
assert np.sum(wn0 < 0) == 1 and labels[0] == "A2''" and wn0[0] < -100
assert np.all(wn0[1:] > 100)

# ---- symmetry formulas fed by finite differences
dh = 0.05
e_h1, e_h2 = energy(geometry(r0, dh)), energy(geometry(r0, 2 * dh))
k_inv = (-2 * e_h2 + 32 * e_h1 - 30 * e0) / (12 * dh**2)
mu = 3 * m_h * m_n / (3 * m_h + m_n)
wn_inv = np.sign(k_inv) * np.sqrt(abs(k_inv) / mu) * RY_CM
wn_breath = np.sqrt(k_breath / (3 * m_h)) * RY_CM
assert abs(wn_inv - wn0[0]) < 1.0
assert abs(k_inv - hess0[2, 2]) < 2e-4
assert abs(wn_breath - wn0[labels.index("A1'")]) < 1.0
shift = (modes0[:, 0] / root_mass).reshape(4, 3)
ratio = shift[0, 2] / shift[1, 2]
assert abs(ratio + 3 * m_h / m_n) < 1e-5
assert np.max(abs(shift[:, :2])) < 1e-5 * np.max(abs(shift))

vec_n, vec_r, vec_t = np.zeros((3, 4, 3))
vec_n[0, 0] = 1
vec_r[1:] = np.sqrt(2 / 3) * np.cos(theta)[:, None] * radial
vec_t[1:] = -np.sqrt(2 / 3) * np.sin(theta)[:, None] * tangent
b1 = (vec_r - vec_t) / np.sqrt(2)
b2 = np.sqrt(3 * m_h) * vec_n - np.sqrt(m_n / 2) * (vec_r + vec_t)
b2 /= np.sqrt(m_n + 3 * m_h)
basis_e = np.array([b1.ravel(), b2.ravel()])
assert np.allclose(basis_e @ basis_e.T, np.eye(2), atol=1e-12)
q = 0.005 * np.sqrt(m_h)
block = np.zeros((2, 2))
for j, b in enumerate(basis_e):
    move = (q * b / root_mass).reshape(4, 3)
    diff = gradient(run_scf(planar + move)) - gradient(run_scf(planar - move))
    block[:, j] = basis_e @ (diff.ravel() / root_mass) / (2 * q)
assert abs(block[0, 1] - block[1, 0]) < 1e-3 * np.trace(block)
block = (block + block.T) / 2
assert np.trace(block) > 0 and np.linalg.det(block) > 0
wn_e = np.sqrt(np.linalg.eigvalsh(block)) * RY_CM
wn_e_full = wn0[[i for i, name in enumerate(labels) if name == "E'"]]
assert np.max(abs(np.repeat(wn_e, 2) - wn_e_full)) < 1.0


# ---- relaxation from a lifted N atom to the pyramidal minimum
def c3v_surface(p):
    mf = run_scf(geometry(*p))
    g = gradient(mf)
    return 2 * mf.e_tot, np.array([np.sum(g[1:] * radial), g[0, 2]])


h_start = 0.3
found = minimize(c3v_surface, [r0, h_start], jac=True, method='BFGS',
                 options={'gtol': 5e-6})
rho1, h1 = found.x
pyramid = geometry(rho1, h1)
mf1 = run_scf(pyramid)
e1 = 2 * mf1.e_tot
assert np.max(abs(gradient(mf1))) < 2e-5 and h1 > 0.3
wn1, modes1, residual1 = vibrations(pyramid, full_hessian(mf1))
assert residual1 < 2e-4 and np.all(wn1 > 100)
r1 = np.hypot(rho1, h1)
arm = pyramid[1:] - pyramid[0]
angle = np.degrees(np.arccos(arm[0] @ arm[1] / r1**2))
barrier = (e0 - e1) * RY_EV
assert barrier > 0
zpe_change = (wn0[1:].sum() - wn1.sum()) / 2 / RY_CM * RY_EV

# ---- size of tunnelling at a rough process temperature
temperature = 600.0
kt_ev = sc.k * temperature / sc.e
quantum_ev = abs(wn0[0]) / RY_CM * RY_EV
u = quantum_ev / kt_ev
t_cross = quantum_ev * sc.e / (2 * np.pi * sc.k)
assert t_cross < temperature
kappa = (u / 2) / np.sin(u / 2)
thermal = quad(lambda x: np.exp(-x) / (1 + np.exp(-2 * np.pi * x / u)),
               -30, 60, points=[0], limit=300)[0]
assert abs(kappa - thermal) < 1e-5

# ---- size of basis and correlation effects at fixed geometries
lift = 0.1
levels = []
for name, cart in (('6-31g*', True), ('aug-cc-pvdz', False), ('cc-pvtz', False)):
    hf_e, mp_e = [], []
    for xyz in (planar, pyramid, geometry(r0, lift)):
        mf = run_scf(xyz, name, cart)
        hf_e.append(2 * mf.e_tot)
        mp_e.append(2 * (mf.e_tot + mp.MP2(mf, frozen=1).kernel()[0]))
    k_mp = 2 * (mp_e[2] - mp_e[0]) / lift**2
    assert k_mp < 0
    levels.append((name, (hf_e[0] - hf_e[1]) * RY_EV,
                   (mp_e[0] - mp_e[1]) * RY_EV, np.sqrt(-k_mp / mu) * RY_CM))

print(f"Input masses 14N, 1H: {MASS_N_U:.6f}, {MASS_H_U:.6f} u")
print(f"Masses in Rydberg units N, H: {m_n:.2f}, {m_h:.3f}")
print(f"Number of basis functions: {n_ao}")
print(f"Planar N-H distance: {r0:.5f} bohr = {BOHR_NM*r0:.6f} nm")
print(f"Planar RHF energy: {e0:.7f} Ry")
print(f"Largest Cartesian force, planar: {max_force:.1e} Ry/bohr")
print(f"Energy-only slope dE/dr at optimum: {slope_fd:.1e} Ry/bohr")
print(f"Lowest singlet orbital-Hessian eigenvalue: {stab_s:.4f} Ry")
print(f"Lowest triplet orbital-Hessian eigenvalue: {stab_t:.4f} Ry")
print("Species count, all 12 coordinates:", count_all)
print("Species count, 6 vibrations:", count_vib)
print("Planar vibrations, full diagonalisation (minus = imaginary):")
for name, value in zip(labels, wn0):
    print(f"  {name:5s} {value:10.2f} cm^-1")
print(f"Smallest symmetry purity of a mode: {min(purity):.6f}")
print(f"Rigid-motion residual of Hessian, planar: {residual0:.1e} Ry/bohr")
print(f"k = d2E/dh2 from energies: {k_inv:.5f} Ry/bohr^2")
print(f"N-N zz element of analytic Hessian: {hess0[2,2]:.5f} Ry/bohr^2")
print(f"Inversion reduced mass: {mu:.2f} Rydberg units = {mu/U_RY:.5f} u")
print(f"A2'' from k and mu (minus = imaginary): {wn_inv:.2f} cm^-1")
print(f"Amplitude ratio u_N/u_H in A2'' mode: {ratio:.5f}")
print(f"E''(r) from energies: {k_breath:.5f} Ry/bohr^2")
print(f"A1' from E''(r): {wn_breath:.2f} cm^-1")
print(f"E' matrix W11, W22, W12: {1e6*block[0,0]:.3f}, {1e6*block[1,1]:.3f}, "
      f"{1e6*block[0,1]:.3f} 1e-6 Ry^2")
print(f"E' trace: {1e6*np.trace(block):.3f} 1e-6 Ry^2")
print(f"E' determinant: {1e12*np.linalg.det(block):.1f} 1e-12 Ry^4")
print(f"E' from 2 by 2 matrix: {wn_e[0]:.2f}, {wn_e[1]:.2f} cm^-1")
print(f"Starting N height for relaxation: {h_start:.2f} bohr")
print(f"Pyramidal N-H distance: {r1:.4f} bohr = {BOHR_NM*r1:.5f} nm")
print(f"Pyramidal H-N-H angle: {angle:.2f} degrees")
print(f"Pyramidal N height: {h1:.4f} bohr")
print(f"Pyramidal RHF energy: {e1:.7f} Ry")
print("Pyramidal vibrations:", ", ".join(f"{x:.1f}" for x in wn1), "cm^-1")
print(f"Classical inversion barrier: {e0-e1:.6f} Ry = {barrier:.4f} eV")
print(f"Harmonic zero-point change of barrier: {zpe_change:.4f} eV")
print(f"Barrier with zero-point change: {barrier+zpe_change:.4f} eV")
print(f"Rough process temperature: {temperature:.0f} K, kT = {kt_ev:.4f} eV")
print(f"hbar|omega|/kT at this temperature: {u:.3f}")
print(f"Tunnelling crossover temperature: {t_cross:.0f} K")
print(f"Parabolic tunnelling factor: {kappa:.3f}; quadrature: {thermal:.3f}")
print(f"Fixed geometries; N lift for MP2 curvature: {lift:.2f} bohr")
for name, b_hf, b_mp, w_mp in levels:
    print(f"  {name}: barrier HF {b_hf:.4f} eV, MP2 {b_mp:.4f} eV; "
          f"MP2 imaginary {w_mp:.0f} cm^-1")
print("OK")
```

Running it gives:

```
Input masses 14N, 1H: 14.003074, 1.007825 u
Masses in Rydberg units N, H: 12763.02, 918.576
Number of basis functions: 21
Planar N-H distance: 1.86786 bohr = 0.098843 nm
Planar RHF energy: -112.3479707 Ry
Largest Cartesian force, planar: 5.9e-14 Ry/bohr
Energy-only slope dE/dr at optimum: 2.7e-06 Ry/bohr
Lowest singlet orbital-Hessian eigenvalue: 0.6302 Ry
Lowest triplet orbital-Hessian eigenvalue: 0.4450 Ry
Species count, all 12 coordinates: {"A1'": 1, "A2'": 1, "E'": 3, "A1''": 0, "A2''": 2, "E''": 1}
Species count, 6 vibrations: {"A1'": 1, "A2'": 0, "E'": 2, "A1''": 0, "A2''": 1, "E''": 0}
Planar vibrations, full diagonalisation (minus = imaginary):
  A2''     -974.09 cm^-1
  E'       1733.66 cm^-1
  E'       1733.66 cm^-1
  A1'      3835.45 cm^-1
  E'       4049.57 cm^-1
  E'       4049.57 cm^-1
Smallest symmetry purity of a mode: 1.000000
Rigid-motion residual of Hessian, planar: 1.2e-07 Ry/bohr
k = d2E/dh2 from energies: -0.17857 Ry/bohr^2
N-N zz element of analytic Hessian: -0.17857 Ry/bohr^2
Inversion reduced mass: 2266.38 Rydberg units = 2.48658 u
A2'' from k and mu (minus = imaginary): -974.07 cm^-1
Amplitude ratio u_N/u_H in A2'' mode: -0.21592
E''(r) from energies: 3.36635 Ry/bohr^2
A1' from E''(r): 3835.45 cm^-1
E' matrix W11, W22, W12: 767.320, 844.064, -554.785 1e-6 Ry^2
E' trace: 1611.384 1e-6 Ry^2
E' determinant: 339880.4 1e-12 Ry^4
E' from 2 by 2 matrix: 1733.65, 4049.59 cm^-1
Starting N height for relaxation: 0.30 bohr
Pyramidal N-H distance: 1.8945 bohr = 0.10025 nm
Pyramidal H-N-H angle: 107.18 degrees
Pyramidal N height: 0.6997 bohr
Pyramidal RHF energy: -112.3687129 Ry
Pyramidal vibrations: 1208.9, 1849.5, 1849.5, 3689.4, 3822.5, 3822.5 cm^-1
Classical inversion barrier: 0.020742 Ry = 0.2822 eV
Harmonic zero-point change of barrier: -0.0521 eV
Barrier with zero-point change: 0.2301 eV
Rough process temperature: 600 K, kT = 0.0517 eV
hbar|omega|/kT at this temperature: 2.336
Tunnelling crossover temperature: 223 K
Parabolic tunnelling factor: 1.270; quadrature: 1.270
Fixed geometries; N lift for MP2 curvature: 0.10 bohr
  6-31g*: barrier HF 0.2822 eV, MP2 0.2826 eV; MP2 imaginary 1009 cm^-1
  aug-cc-pvdz: barrier HF 0.2220 eV, MP2 0.2263 eV; MP2 imaginary 937 cm^-1
  cc-pvtz: barrier HF 0.2326 eV, MP2 0.2540 eV; MP2 imaginary 910 cm^-1
OK
```
